**Pairwise ligand interactions and the excess energy of MX(4-k)Yk**

The program tests \(e(k)=k(4-k)d\) with \(d=w_{XY}-(w_{XX}+w_{YY})/2\), where \(e(k)\) is the energy relative to the line between the parents MX4 and MY4, \(k\) is the number of Y ligands, and the \(w\) are pair energies. It asserts the law by symbolic enumeration of all 16 ligand arrangements, together with the exchange-step and reaction energies and the effect of three-ligand terms. It also asserts the formulas for \(d\) from a neutralizing central charge and from harmonic relaxation, and the equilibrium populations, each against a direct calculation. For SiCl(4-k)F(k), Hartree–Fock energies in def2-SVP at fixed bond lengths give \(d=9.4\) meV, and the computed energies at \(k=1\) and \(k=3\) then differ from the law by \(+3.4\) and \(-3.4\) meV. With MP2 correlation and estimated relaxation, \(d\) becomes 12.6 meV and the computed energies lie within about 4% of the law. These molecular results are computed and printed, not asserted to obey the law. The remaining output gives the Hartree–Fock change of \(e(2)\) in a larger basis, a nuclear-motion term and populations at 573 K. The nuclear term, \(+1.3\) meV at \(k=2\), does not establish the size of that effect, because it rests on the assumption that mixed-edge springs are the mean of the ClCl and FF ones. Making the mixed springs 10% softer or stiffer changes it to \(-8.6\) or \(+10.4\) meV and shifts the last row of populations by up to about two percentage points.

## Program and output

```python
"""
Result under test: for tetrahedral MX(4-k)Yk with pairwise ligand energies,
  e(k) = E(k) - [(4-k) E(0) + k E(4)]/4 = k (4-k) d,
  d = w_XY - (w_XX + w_YY)/2.
k: number of Y ligands; w: pair energies; e: excess over linear mixing.
General five-energy form: e(k) = k(4-k)[A + B(k-2) + C(k-2)^2].
Example: SiCl(4-k)F(k), X = Cl, Y = F. Internal units: Hartree atomic units.
"""
from itertools import combinations, product
from math import comb
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
HARTREE_J = const.physical_constants["Hartree energy"][0]
BOHR_ANGSTROM = const.physical_constants["Bohr radius"][0] * 1e10
AMU = const.atomic_mass / const.m_e
MEV = 1000 * HARTREE_EV
KJMOL = HARTREE_J * const.N_A / 1000
K = np.arange(5)
CORNERS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
CORNERS = CORNERS / np.sqrt(3)


def excess(energies):
    """Departure from the straight line between the two parents."""
    return [energies[k] - ((4 - k) * energies[0] + k * energies[4]) / 4
            for k in range(5)]


def shape_coefficients(e):
    """A, B, C of the general five-energy form."""
    return e[2] / 4, (e[3] - e[1]) / 6, (e[1] + e[3]) / 6 - e[2] / 4


# --- Symbolic enumeration of all 16 ligand arrangements ---
site = sp.symbols("s_X s_Y")
pair = sp.symbols("w_XX w_XY w_YY")
triple = sp.symbols("t0:4")
pair_energy, triple_energy = {}, {}
for occ in product((0, 1), repeat=4):
    k = sum(occ)
    e_pair = sum(site[n] for n in occ)
    e_pair += sum(pair[occ[i] + occ[j]] for i, j in combinations(range(4), 2))
    e_triple = sum(triple[sum(occ[i] for i in c)]
                   for c in combinations(range(4), 3))
    assert sp.expand(pair_energy.setdefault(k, e_pair) - e_pair) == 0
    assert sp.expand(triple_energy.setdefault(k, e_triple) - e_triple) == 0
d_sym = pair[1] - (pair[0] + pair[2]) / 2
for k, value in enumerate(excess(pair_energy)):
    assert sp.expand(value - k * (4 - k) * d_sym) == 0
for k in range(4):
    step = pair_energy[k + 1] - pair_energy[k]
    mean_step = (pair_energy[4] - pair_energy[0]) / 4
    assert sp.expand(step - mean_step - (3 - 2 * k) * d_sym) == 0
E = pair_energy
assert sp.expand(2 * E[2] - E[0] - E[4] - 8 * d_sym) == 0
assert sp.expand(E[1] + E[3] - 2 * E[2] + 2 * d_sym) == 0
t0, t1, t2, t3 = triple
A3, B3, C3 = shape_coefficients(excess(triple_energy))
assert sp.expand(A3 - (t1 + t2 - t0 - t3) / 2) == 0
assert sp.expand(B3 - (t0 - 3 * t1 + 3 * t2 - t3) / 6) == 0
assert sp.expand(C3) == 0

# --- Point charges with a neutralizing centre, summed from coordinates ---
q_x, q_y, radius = -0.3, -0.5, 3.5
for hardness in (0.2, 0.6):
    energies = []
    for k in range(5):
        q = np.array([q_y] * k + [q_x] * (4 - k))
        charges = np.append(q, -q.sum())
        points = np.vstack([radius * CORNERS, np.zeros(3)])
        coulomb = sum(charges[i] * charges[j]
                      / np.linalg.norm(points[i] - points[j])
                      for i, j in combinations(range(5), 2))
        energies.append(coulomb + hardness * charges[4]**2 / 2)
    d_charge = (q_x - q_y)**2 / 2 * ((2 - np.sqrt(3 / 8)) / radius - hardness)
    assert np.allclose(excess(energies), K * (4 - K) * d_charge, atol=1e-12)


def spring_hessian(points, bond_springs, edge_springs):
    """Cartesian Hessian of springs at rest; atom 0 is the centre."""
    hessian = np.zeros((15, 15))
    springs = [(0, i + 1, bond_springs[i]) for i in range(4)]
    springs += [(i + 1, j + 1, edge_springs[i, j])
                for i, j in combinations(range(4), 2)]
    for i, j, strength in springs:
        unit = points[j] - points[i]
        unit = unit / np.linalg.norm(unit)
        row = np.zeros(15)
        row[3 * i:3 * i + 3] = -unit
        row[3 * j:3 * j + 3] = unit
        hessian += strength * np.outer(row, row)
    return hessian


# --- Harmonic relaxation by direct minimization ---
a_spring, b_spring, force = 1.0, 0.3, 1.0
points = np.vstack([np.zeros(3), CORNERS])
hess = spring_hessian(points, np.full(4, a_spring), np.full((4, 4), b_spring))
relaxed = []
for k in range(5):
    load = np.zeros((5, 3))
    load[1:k + 1] = force * CORNERS[:k]
    load[0] = -load[1:].sum(axis=0)
    load = load.ravel()
    fit = minimize(lambda u: u @ hess @ u / 2 - load @ u, np.zeros(15),
                   jac=lambda u: hess @ u - load, method="BFGS",
                   options={"gtol": 1e-8})
    relaxed.append(fit.fun)
d_relax = -b_spring * force**2 / (2 * a_spring * (a_spring + 4 * b_spring))
assert np.allclose(excess(relaxed), K * (4 - K) * d_relax, atol=1e-7)


# --- Equilibrium populations at equal X and Y content ---
def populations(e, kt):
    def weights(log_z):
        exponent = -np.asarray(e) / kt + K * log_z
        w = np.array([comb(4, k) for k in K]) * np.exp(exponent - exponent.max())
        return w / w.sum()
    return weights(brentq(lambda x: weights(x) @ K - 2, -40, 40, xtol=1e-13))


w_test, s_test, kt_test = (0.4, 0.9, 0.6), (0.2, -0.5), 0.7
d_test = w_test[1] - (w_test[0] + w_test[2]) / 2


def enumerated_populations(log_z):
    p = np.zeros(5)
    for occ in product((0, 1), repeat=4):
        energy = sum(s_test[n] for n in occ)
        energy += sum(w_test[occ[i] + occ[j]]
                      for i, j in combinations(range(4), 2))
        p[sum(occ)] += np.exp(-energy / kt_test + log_z * sum(occ))
    return p / p.sum()


root = brentq(lambda x: enumerated_populations(x) @ K - 2, -20, 20, xtol=1e-13)
p_enum = enumerated_populations(root)
p_law = np.array([comb(4, k) * np.exp(-k * (4 - k) * d_test / kt_test)
                  for k in range(5)])
p_law /= p_law.sum()
assert np.allclose(p_enum, p_law, atol=1e-9)
assert np.isclose(p_enum[1] * p_enum[3] / p_enum[2]**2,
                  4 / 9 * np.exp(2 * d_test / kt_test), rtol=1e-8)

# --- Electronic-structure example ---
LENGTH = {"Cl": 2.03, "F": 1.56}          # angstrom, round inputs
BOND_SPRING = {"Cl": 0.12, "F": 0.26}     # hartree/bohr^2, round inputs
EDGE_SPRING = {"Cl": 0.03, "F": 0.05}     # mixed edges take the mean
CORE_ORBITALS = {"Si": 5, "Cl": 5, "F": 1}
TEMPERATURE = 573.0
DISPLACEMENT = 0.004                      # bohr, for energy differences
kT = const.k * TEMPERATURE / HARTREE_J


def hartree_fock(symbols, coords, basis, guess=None):
    mol = gto.M(atom=[(s, tuple(p)) for s, p in zip(symbols, coords)],
                unit="Bohr", basis=basis, verbose=0)
    mf = scf.RHF(mol).density_fit(auxbasis="def2-universal-jkfit")
    mf.conv_tol = 1e-9
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def symmetric_motions(ligands):
    """Stretches and bends that keep the symmetry, with the centre fixed."""
    is_f = np.array([s == "F" for s in ligands])
    axis = CORNERS[is_f].sum(axis=0)
    motions = []
    for group in (is_f, ~is_f):
        if not group.any():
            continue
        stretch, bend = np.zeros((5, 3)), np.zeros((5, 3))
        for i in np.flatnonzero(group):
            stretch[i + 1] = CORNERS[i]
            tangent = (axis @ CORNERS[i]) * CORNERS[i] - axis
            if np.linalg.norm(tangent) > 1e-6:
                bend[i + 1] = tangent / np.linalg.norm(tangent)
        motions.append(stretch.ravel())
        if np.abs(bend).max() > 0:
            motions.append(bend.ravel())
    return np.array(motions).T


def relaxation_energy(mf, symbols, coords, hessian):
    """Energy gained at the best point on one model-Newton line."""
    density = mf.make_rdm1()

    def energy_change(shift):
        moved = hartree_fock(symbols, coords + shift.reshape(5, 3),
                             "def2-svp", density)
        return moved.e_tot - mf.e_tot

    motions = symmetric_motions(symbols[1:])
    model = motions.T @ hessian @ motions
    # Subtract the model's estimate of the leading one-sided difference error.
    gradient = np.array([energy_change(DISPLACEMENT * v) / DISPLACEMENT
                         for v in motions.T])
    gradient -= DISPLACEMENT * np.diag(model) / 2
    step = -np.linalg.solve(model, gradient)
    slope = gradient @ step
    curvature = 2 * (energy_change(motions @ step) - slope)
    assert slope < 0 and curvature > 0
    return -slope**2 / (2 * curvature)


def nuclear_free_energy(coords, masses, hessian):
    """Quantum harmonic vibration plus classical translation and rotation."""
    root_mass = np.sqrt(np.repeat(masses, 3))
    squares = np.linalg.eigvalsh(hessian / np.outer(root_mass, root_mass))
    assert squares[6] > 1e3 * abs(squares[:6]).max()
    omega = np.sqrt(squares[6:])
    rel = coords - masses @ coords / masses.sum()
    inertia = sum(m * (x @ x * np.eye(3) - np.outer(x, x))
                  for m, x in zip(masses, rel))
    vibration = kT * np.log(2 * np.sinh(omega / (2 * kT))).sum()
    return vibration - kT * (1.5 * np.log(masses.sum())
                             + 0.5 * np.log(np.linalg.det(inertia)))


# Larger basis: def2-TZVP with its f functions removed.
large_basis = {s: [shell for shell in gto.basis.load("def2-tzvp", s)
                   if shell[0] < 3] for s in ("Si", "Cl", "F")}
hf, correlation, relaxation, nuclear = (np.zeros(5) for _ in range(4))
large = {}
for k in range(5):
    ligands = ["F"] * k + ["Cl"] * (4 - k)
    symbols = ["Si"] + ligands
    lengths = np.array([LENGTH[s] for s in ligands]) / BOHR_ANGSTROM
    coords = np.vstack([np.zeros(3), CORNERS * lengths[:, None]])
    mf = hartree_fock(symbols, coords, "def2-svp")
    hf[k] = mf.e_tot
    frozen = sum(CORE_ORBITALS[s] for s in symbols)
    correlation[k] = mp.MP2(mf, frozen=frozen).kernel()[0]

    edge = np.array([EDGE_SPRING[s] for s in ligands])
    hessian = spring_hessian(coords, [BOND_SPRING[s] for s in ligands],
                             (edge[:, None] + edge[None, :]) / 2)
    relaxation[k] = relaxation_energy(mf, symbols, coords, hessian)
    masses = mf.mol.atom_mass_list(isotope_avg=True) * AMU
    nuclear[k] = nuclear_free_energy(coords, masses, hessian)
    if k in (0, 2, 4):
        large[k] = hartree_fock(symbols, coords, large_basis).e_tot

e_hf = np.array(excess(hf))
e_corr = np.array(excess(correlation))
e_relax = np.array(excess(relaxation))
e_nuc = np.array(excess(nuclear))
e_large_2 = large[2] - (large[0] + large[4]) / 2
A, B, C = shape_coefficients(e_hf)
rebuilt = K * (4 - K) * (A + B * (K - 2) + C * (K - 2)**2)
assert np.allclose(rebuilt, e_hf, atol=1e-10)
e_electronic = e_hf + e_corr + e_relax
e_total = e_electronic + e_nuc
A_el, B_el, C_el = shape_coefficients(e_electronic)


def row(values, scale=MEV, digits=2):
    return " ".join(f"{v * scale:.{digits}f}" for v in values)


print("SiCl(4-k)F(k); lists run over k = 0 1 2 3 4 unless stated")
print(f"Si-Cl, Si-F input lengths: {LENGTH['Cl']}, {LENGTH['F']} angstrom")
print("Bond springs Cl, F:", BOND_SPRING["Cl"], BOND_SPRING["F"], "Ha/bohr^2")
print("Edge springs ClCl, FF:", EDGE_SPRING["Cl"], EDGE_SPRING["F"], "Ha/bohr^2")
print(f"Temperature: {TEMPERATURE:.0f} K; kT: {kT * MEV:.2f} meV")
print("HF/def2-SVP total energies, Ha:")
for k in range(5):
    print(f"  k={k}: {hf[k]:.6f}")
print("HF excess e(k), meV:", row(e_hf))
print(f"d = A from k=2, HF: {A * MEV:.3f} meV = {A * KJMOL:.3f} kJ/mol")
print("Pair-law prediction k(4-k)d, meV:", row(K * (4 - K) * A))
print("HF minus pair law, meV:", row(e_hf - K * (4 - K) * A))
print(f"HF shape terms B, C: {B * MEV:.3f}, {C * MEV:.3f} meV")
print("HF excess exchange steps k to k+1, k=0..3, meV:", row(np.diff(e_hf)))
print("Pair-law exchange steps (3-2k)d, k=0..3, meV:",
      row((3 - 2 * np.arange(4)) * A))
print(f"SiCl4+SiF4 -> 2 SiCl2F2, HF: {2 * e_hf[2] * MEV:.2f} meV")
print("2 SiCl2F2 -> SiCl3F+SiClF3, HF:",
      f"{(e_hf[1] + e_hf[3] - 2 * e_hf[2]) * MEV:.2f} meV")
print(f"  same reaction, pair law -2d: {-2 * A * MEV:.2f} meV")
print("MP2 correlation change of e(k), meV:", row(e_corr))
print("Relaxation energy of each molecule, meV:", row(relaxation))
print("Relaxation change of e(k), meV:", row(e_relax))
print(f"e(2), HF larger basis: {e_large_2 * MEV:.2f} meV")
print(f"Basis change of e(2): {(e_large_2 - e_hf[2]) * MEV:.2f} meV")
print("Nuclear free-energy change of e(k), meV:", row(e_nuc))
print("Excess HF+MP2+relaxation, meV:", row(e_electronic))
print(f"d = A, HF+MP2+relaxation: {A_el * MEV:.3f} meV"
      f" = {A_el * KJMOL:.3f} kJ/mol")
print(f"B, C, HF+MP2+relaxation: {B_el * MEV:.3f}, {C_el * MEV:.3f} meV")
print("Excess with nuclear motion too, meV:", row(e_total))
print("Populations at equal Cl and F content, percent:")
print("  random:", row(populations(np.zeros(5), kT), 100))
print("  pair law, HF d:", row(populations(K * (4 - K) * A, kT), 100))
print("  HF energies:", row(populations(e_hf, kT), 100))
print("  all listed corrections except basis:",
      row(populations(e_total, kT), 100))
print("every check passed")
```

Running it gives:

```
SiCl(4-k)F(k); lists run over k = 0 1 2 3 4 unless stated
Si-Cl, Si-F input lengths: 2.03, 1.56 angstrom
Bond springs Cl, F: 0.12 0.26 Ha/bohr^2
Edge springs ClCl, FF: 0.03 0.05 Ha/bohr^2
Temperature: 573 K; kT: 49.38 meV
HF/def2-SVP total energies, Ha:
  k=0: -2126.467426
  k=1: -1766.481529
  k=2: -1406.496579
  k=3: -1046.512322
  k=4: -686.528508
HF excess e(k), meV: 0.00 31.75 37.77 24.90 0.00
d = A from k=2, HF: 9.443 meV = 0.911 kJ/mol
Pair-law prediction k(4-k)d, meV: 0.00 28.33 37.77 28.33 0.00
HF minus pair law, meV: 0.00 3.42 0.00 -3.43 0.00
HF shape terms B, C: -1.141, -0.001 meV
HF excess exchange steps k to k+1, k=0..3, meV: 31.75 6.02 -12.87 -24.90
Pair-law exchange steps (3-2k)d, k=0..3, meV: 28.33 9.44 -9.44 -28.33
SiCl4+SiF4 -> 2 SiCl2F2, HF: 75.55 meV
2 SiCl2F2 -> SiCl3F+SiClF3, HF: -18.89 meV
  same reaction, pair law -2d: -18.89 meV
MP2 correlation change of e(k), meV: 0.00 25.97 34.68 26.02 0.00
Relaxation energy of each molecule, meV: -1.55 -21.75 -27.06 -20.41 -8.12
Relaxation change of e(k), meV: 0.00 -18.56 -22.23 -13.93 0.00
e(2), HF larger basis: 32.80 meV
Basis change of e(2): -4.97 meV
Nuclear free-energy change of e(k), meV: 0.00 0.93 1.30 1.03 0.00
Excess HF+MP2+relaxation, meV: 0.00 39.16 50.23 36.99 0.00
d = A, HF+MP2+relaxation: 12.556 meV = 1.211 kJ/mol
B, C, HF+MP2+relaxation: -0.361, 0.136 meV
Excess with nuclear motion too, meV: 0.00 40.09 51.52 38.02 0.00
Populations at equal Cl and F content, percent:
  random: 6.25 25.00 37.50 25.00 6.25
  pair law, HF d: 10.75 24.23 30.02 24.23 10.75
  HF energies: 11.30 23.17 30.00 25.32 10.22
  all listed corrections except basis: 13.09 23.09 27.30 23.77 12.75
every check passed
```
